# Spurious site moments in a stretched silicon-silicon bond: a program that tests the result

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
"""Half-filled Hubbard dimer as a model of a stretched Si-Si bond.

Result under test: the lowest unrestricted Hartree-Fock (UHF) determinant has
site moments +m and -m, with m = sqrt(1-(2t/U)^2) for U > 2t and m = 0 otherwise,
while the exact ground state is a singlet with zero site moments.
t: hopping, U: on-site repulsion, V: intersite repulsion, tilt: site-energy
difference, d: bond length. Energies in eV and lengths in nm in the example.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, brentq
from pyscf import gto, scf

# Fermion operators; mode order is 1up, 1down, 2up, 2down.
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for k in range(4):
        factor = parity if k < mode else (lower if k == mode else np.eye(2))
        result = np.kron(result, factor)
    return result


c = [annihilator(k) for k in range(4)]
n = [op.T @ op for op in c]
number = sum(n)
moment1, moment2 = n[0] - n[1], n[2] - n[3]
charge1, charge2 = n[0] + n[1], n[2] + n[3]
s_plus = c[0].T @ c[1] + c[2].T @ c[3]
s_z = (moment1 + moment2) / 2
s_squared = s_plus.T @ s_plus + s_z @ (s_z + np.eye(16))
spin_corr = moment1 @ moment2 / 4
vacuum = np.eye(16)[0]
pair = np.array([[c[i].T @ c[j].T @ vacuum for j in (1, 3)] for i in (0, 2)])


def hamiltonian(t, U, V=0.0, tilt=0.0):
    hop = c[0].T @ c[2] + c[1].T @ c[3]
    return (-t * (hop + hop.T) + U * (n[0] @ n[1] + n[2] @ n[3])
            + V * charge1 @ charge2 + tilt * (charge1 - charge2) / 2)


def exact(H, electrons):
    index = np.where(np.isclose(np.diag(number), electrons))[0]
    values, vectors = np.linalg.eigh(H[np.ix_(index, index)])
    state = np.zeros(16)
    state[index] = vectors[:, 0]
    return values, state


def mean(op, state):
    return float(np.real(np.vdot(state, op @ state)))


def determinant(p):
    up = np.array([np.cos(p[0]), np.exp(1j * p[2]) * np.sin(p[0])])
    down = np.array([np.cos(p[1]), np.exp(1j * p[3]) * np.sin(p[1])])
    return np.einsum("i,j,ijk->k", up, down, pair)


def uhf_minimum(H):
    """Lowest determinant over free complex up and down orbitals."""
    rng = np.random.default_rng(1)
    runs = [minimize(lambda p: mean(H, determinant(p)),
                     rng.uniform(-1.5, 1.5, 4), method="BFGS",
                     options={"gtol": 1e-8}) for _ in range(8)]
    best = min(runs, key=lambda r: r.fun)
    return best.fun, determinant(best.x)


def scf_moment(t, U, seed=0.01, cycles=1000):
    """Plain mean-field iteration from a small staggered seed."""
    up = np.array([0.5 + seed / 2, 0.5 - seed / 2])
    down = up[::-1].copy()
    history = [seed]
    for _ in range(cycles):
        densities = []
        for other in (down, up):
            h = np.array([[U * other[0], -t], [-t, U * other[1]]])
            densities.append(np.linalg.eigh(h)[1][:, 0] ** 2)
        up, down = densities
        history.append(up[0] - down[0])
    return history


# Derived formulas.
def m_formula(t, U):
    return np.sqrt(1 - (2 * t / U) ** 2) if U > 2 * t else 0.0


def e_uhf_formula(t, U):
    return -2 * t * t / U if U > 2 * t else -2 * t + U / 2


def e_exact_formula(t, U):
    return (U - np.sqrt(U * U + 16 * t * t)) / 2


def curvature(t, U):
    """Energy change divided by the squared moment, for a small staggered moment."""
    H, x = hamiltonian(t, U), 1e-3
    bent = mean(H, determinant([np.pi/4 - x, np.pi/4 + x, 0, 0]))
    flat = mean(H, determinant([np.pi/4, np.pi/4, 0, 0]))
    return (bent - flat) / np.sin(2 * x) ** 2


# Tests of the model over both sides of the threshold (t = 1).
for U in (1.0, 1.9, 2.1, 3.0, 6.0, 12.0):
    H = hamiltonian(1.0, U)
    levels, ground = exact(H, 2)
    assert abs(levels[0] - e_exact_formula(1.0, U)) < 1e-10
    assert np.allclose(levels[1:], sorted([0, 0, 0, U, levels[:1].item() * -1 + U]),
                       atol=1e-10)
    assert abs(mean(moment1, ground)) < 1e-10
    assert abs(mean(s_squared, ground)) < 1e-10
    root = np.sqrt(U * U + 16)
    assert abs(mean(spin_corr, ground) + (1 + U / root) / 8) < 1e-10
    energy, det = uhf_minimum(H)
    m = m_formula(1.0, U)
    assert abs(energy - e_uhf_formula(1.0, U)) < 1e-7
    assert abs(abs(mean(moment1, det)) - m) < 1e-3
    assert abs(mean(charge1, det) - 1) < 1e-3
    assert abs(mean(s_squared, det) - m * m) < 2e-3
    assert abs(mean(spin_corr, det) + (1 + m * m) / 8) < 1e-3
    history = scf_moment(1.0, U)
    assert abs(history[-1] - m) < 1e-7
    assert abs(history[1] / history[0] - U / 2) < 1e-3 * U
    assert abs(curvature(1.0, U) - (1 - U / 2)) < 1e-4
    # One and three electrons: a single determinant is already exact.
    assert abs(exact(H, 1)[0][0] + 1) < 1e-10
    three = c[0].T @ c[2].T @ (c[1].T + c[3].T) @ vacuum / np.sqrt(2)
    assert abs(exact(H, 3)[0][0] - (U - 1)) < 1e-10
    assert abs(mean(H, three) - (U - 1)) < 1e-10

critical_ratio = brentq(lambda U: curvature(1.0, U), 1.0, 3.0)
assert abs(critical_ratio - 2) < 1e-4
H_strong = hamiltonian(1.0, 200.0)
strong_ratio = uhf_minimum(H_strong)[0] / exact(H_strong, 2)[0][0]
assert abs(strong_ratio - 0.5) < 1e-3

# With two electrons, intersite repulsion replaces U by U-V and adds V, in both
# treatments. With three electrons it adds 2V and leaves U unchanged.
for U, V in ((4.0, 1.0), (2.5, 1.0)):
    H = hamiltonian(1.0, U, V)
    assert abs(exact(H, 2)[0][0] - e_exact_formula(1.0, U - V) - V) < 1e-10
    energy, det = uhf_minimum(H)
    assert abs(energy - e_uhf_formula(1.0, U - V) - V) < 1e-7
    assert abs(abs(mean(moment1, det)) - m_formula(1.0, U - V)) < 1e-3

# Worked example: rough round parameters for a stretched bond in nitride.
t0, d0, decay, U, d = 2.5, 0.235, 0.08, 4.0, 0.30
eps_optical, eps_static = 4.0, 7.0
field_MV_cm, temperature = 10.0, 358.15
stiffness, cavity = 500.0, 0.30
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm


def hopping(length):
    return t0 * np.exp(-(length - d0) / decay)


t = hopping(d)
H = hamiltonian(t, U)
levels, ground = exact(H, 2)
E2 = levels[0]
E_uhf, det = uhf_minimum(H)
E_rhf = mean(H, determinant([np.pi/4, np.pi/4, 0, 0]))
E1, E3 = exact(H, 1)[0][0], exact(H, 3)[0][0]
d_critical = brentq(lambda x: curvature(hopping(x), U), d0, 0.4)
assert abs(d_critical - d0 - decay * np.log(2 * t0 / U)) < 1e-5

# Sizes of neglected effects, estimated with the model and its assumed inputs.
# The elastic one uses the model's capture force; a real bond may relax far more.
V = coulomb / (eps_optical * d)
d_critical_V = brentq(
    lambda x: U - coulomb / (eps_optical * x) - 2 * hopping(x), d0, 0.4)
H_V = hamiltonian(t, U, V)
E_V, det_V = uhf_minimum(H_V)
error_V = E_V - exact(H_V, 2)[0][0]
tilt = field_MV_cm * 0.1 * d
H_F = hamiltonian(t, U, 0.0, tilt)
det_F = uhf_minimum(H_F)[1]
ground_F = exact(H_F, 2)[1]
assert abs(mean(moment1, ground_F)) < 1e-10
det_VF = uhf_minimum(hamiltonian(t, U, V, tilt))[1]
kT = const.k * temperature / const.e
triplet_ratio = 3 * np.exp(-(levels[1] - levels[0]) / kT)


def capture_energy(length):
    h = hamiltonian(hopping(length), U)
    return exact(h, 3)[0][0] - exact(h, 2)[0][0]


force = (capture_energy(d + 1e-4) - capture_energy(d - 1e-4)) / 2e-4
elastic = force ** 2 / (2 * stiffness)
ionic = coulomb / (2 * cavity) * (1 / eps_optical - 1 / eps_static)


# A real Si-Si bond: disilane with rigid SiH3 groups, stretched along z.
def disilane(length_nm):
    atoms, angle = [], np.radians(110.0)
    for z, side, turn in ((0.0, 1, 0.0), (10 * length_nm, -1, np.pi / 3)):
        atoms.append(("Si", (0.0, 0.0, z)))
        for k in range(3):
            phi = turn + 2 * np.pi * k / 3
            atoms.append(("H", (1.48 * np.sin(angle) * np.cos(phi),
                                1.48 * np.sin(angle) * np.sin(phi),
                                z + side * 1.48 * np.cos(angle))))
    return gto.M(atom=atoms, basis="6-31g", verbose=0)


molecule_rows, guess = [], None
for length in (0.50, 0.40, 0.35, 0.30, 0.235):
    mol = disilane(length)
    rhf = scf.RHF(mol)
    rhf.max_cycle = 200
    rhf.kernel()
    if guess is None:  # localise the bond pair on opposite groups
        homo = mol.nelectron // 2 - 1
        guess = []
        for sign in (1, -1):
            orb = rhf.mo_coeff[:, :homo + 1].copy()
            orb[:, homo] = (rhf.mo_coeff[:, homo]
                            + sign * rhf.mo_coeff[:, homo + 1]) / np.sqrt(2)
            guess.append(orb @ orb.T)
        guess = np.array(guess)
    uhf = scf.UHF(mol)
    uhf.conv_tol, uhf.max_cycle = 1e-10, 300
    uhf.kernel(guess)
    stable_orbitals = uhf.stability()[0]  # leave a saddle point if on one
    uhf.kernel(uhf.make_rdm1(stable_orbitals, uhf.mo_occ))
    assert rhf.converged and uhf.converged
    assert uhf.e_tot < rhf.e_tot + 1e-7
    guess = np.array(uhf.make_rdm1())
    population = np.diag((guess[0] - guess[1]) @ mol.intor("int1e_ovlp"))
    group_moment = abs(population[:mol.aoslice_by_atom()[3, 3]].sum())
    hartree_eV = const.value("Hartree energy in eV")
    molecule_rows.append((length, uhf.spin_square()[0], group_moment,
                          (rhf.e_tot - uhf.e_tot) * hartree_eV))
molecule_rows.reverse()
assert molecule_rows[0][1] < 0.01
assert molecule_rows[-1][1] > 0.5 and molecule_rows[-1][2] > 0.5
assert all(b[1] > a[1] - 1e-3 for a, b in zip(molecule_rows, molecule_rows[1:]))

print(f"critical U/t from curvature: {critical_ratio:.4f}")
print(f"E_UHF/E_exact at U/t = 200: {strong_ratio:.4f}")
print(f"inputs: t0 = {t0} eV, d0 = {d0} nm, decay length = {decay} nm")
print(f"inputs: U = {U} eV, d = {d} nm")
print(f"hopping t = {t:.4f} eV, 2t = {2*t:.4f} eV, U/t = {U/t:.3f}")
print(f"critical bond length = {d_critical:.4f} nm")
print(f"UHF site moment |m| = {abs(mean(moment1, det)):.4f} (electron spins)")
print(f"exact site moment = {abs(mean(moment1, ground)):.4f} (electron spins)")
print(f"UHF <S^2> = {mean(s_squared, det):.4f}")
print(f"UHF triplet weight = {mean(s_squared, det)/2:.4f}")
print(f"<S1z S2z>: UHF {mean(spin_corr, det):.4f}, "
      f"exact {mean(spin_corr, ground):.4f} (hbar^2)")
print(f"two-electron energy, exact = {E2:.4f} eV")
print(f"two-electron energy, UHF = {E_uhf:.4f} eV")
print(f"two-electron energy, RHF = {E_rhf:.4f} eV")
print(f"UHF energy error = {E_uhf-E2:.4f} eV, RHF error = {E_rhf-E2:.4f} eV")
print(f"E(1) = {E1:.4f} eV, E(3) = {E3:.4f} eV")
print(f"(+/0) level: exact {E2-E1:.4f}, UHF {E_uhf-E1:.4f} eV")
print(f"(0/-) level: exact {E3-E2:.4f}, UHF {E3-E_uhf:.4f} eV")
print(f"level separation: exact {E3+E1-2*E2:.4f}, "
      f"UHF {E3+E1-2*E_uhf:.4f} eV")
print(f"permittivities: optical {eps_optical}, static {eps_static}")
print(f"intersite V = {V:.4f} eV, U-V = {U-V:.4f} eV")
print(f"critical length with V(d) = {d_critical_V:.4f} nm")
print(f"UHF moment with V = {abs(mean(moment1, det_V)):.4f}")
print(f"UHF energy error with V = {error_V:.4f} eV")
print(f"field = {field_MV_cm} MV/cm, site tilt = {tilt:.4f} eV")
print(f"UHF moment with field = {abs(mean(moment1, det_F)):.4f}")
print(f"exact charge difference n2-n1 with field = "
      f"{mean(charge2-charge1, ground_F):.4f} electrons")
print(f"UHF moment with V and field = {abs(mean(moment1, det_VF)):.4f}")
print(f"temperature = {temperature} K, kT = {kT:.5f} eV")
print(f"singlet-triplet gap = {levels[1]-levels[0]:.4f} eV")
print(f"thermal triplet/singlet population ratio = {triplet_ratio:.2e}")
print(f"bond stiffness = {stiffness} eV/nm^2, "
      f"capture force = {abs(force):.3f} eV/nm")
print(f"elastic relaxation after capture (model force) = {elastic:.4f} eV")
print(f"ionic relaxation (radius {cavity} nm) = {ionic:.4f} eV")
print("disilane 6-31G: d (nm), UHF <S^2>, Mulliken |SiH3 moment|, E_RHF-E_UHF (eV)")
for row in molecule_rows:
    print(f"  {row[0]:.3f}  {row[1]:.4f}  {row[2]:.4f}  {row[3]:.4f}")
print("all good")
```

Printed output:

```
critical U/t from curvature: 2.0000
E_UHF/E_exact at U/t = 200: 0.5000
inputs: t0 = 2.5 eV, d0 = 0.235 nm, decay length = 0.08 nm
inputs: U = 4.0 eV, d = 0.3 nm
hopping t = 1.1094 eV, 2t = 2.2187 eV, U/t = 3.606
critical bond length = 0.2529 nm
UHF site moment |m| = 0.8321 (electron spins)
exact site moment = 0.0000 (electron spins)
UHF <S^2> = 0.6923
UHF triplet weight = 0.3462
<S1z S2z>: UHF -0.2115, exact -0.2087 (hbar^2)
two-electron energy, exact = -0.9871 eV
two-electron energy, UHF = -0.6153 eV
two-electron energy, RHF = -0.2187 eV
UHF energy error = 0.3718 eV, RHF error = 0.7684 eV
E(1) = -1.1094 eV, E(3) = 2.8906 eV
(+/0) level: exact 0.1223, UHF 0.4940 eV
(0/-) level: exact 3.8777, UHF 3.5060 eV
level separation: exact 3.7555, UHF 3.0120 eV
permittivities: optical 4.0, static 7.0
intersite V = 1.2000 eV, U-V = 2.8000 eV
critical length with V(d) = 0.2834 nm
UHF moment with V = 0.6100
UHF energy error with V = 0.3444 eV
field = 10.0 MV/cm, site tilt = 0.3000 eV
UHF moment with field = 0.8302
exact charge difference n2-n1 with field = 0.0399 electrons
UHF moment with V and field = 0.6033
temperature = 358.15 K, kT = 0.03086 eV
singlet-triplet gap = 0.9871 eV
thermal triplet/singlet population ratio = 3.86e-14
bond stiffness = 500.0 eV/nm^2, capture force = 6.733 eV/nm
elastic relaxation after capture (model force) = 0.0453 eV
ionic relaxation (radius 0.3 nm) = 0.2571 eV
disilane 6-31G: d (nm), UHF <S^2>, Mulliken |SiH3 moment|, E_RHF-E_UHF (eV)
  0.235  0.0000  0.0000  0.0000
  0.300  0.0000  0.0000  0.0000
  0.350  0.6214  0.8122  0.3599
  0.400  0.8871  0.9484  1.1603
  0.500  0.9972  0.9944  2.5483
all good
```
